# Electrocaloric scaling at a Curie point and indirect-method failure on switching

## Problem

A uniform, single-domain ferroelectric is held at fixed strain. Its polarization $P$ and the applied field $E$ lie along one axis, and its free energy per volume is

$$f(T,P)=f_0(T)+\tfrac12 a(T-T_c)P^2+\tfrac14 bP^4,\qquad a,b>0 .$$

The heat capacity per volume at fixed $P$ is a constant $c_0$. The round model parameters are $a=10^6$ V m C⁻¹ K⁻¹, $b=5\times10^8$ V m⁵ C⁻³, $c_0=3\times10^6$ J m⁻³ K⁻¹ and $T_c=400$ K.

(a) The sample starts at $T_c$ with $E=0$. A field is applied reversibly and adiabatically. How does the temperature rise $\Delta T$ depend on $E$, and what is it at 10 MV/m?

(b) At 390 K the sample starts at $E=0$ with $P$ antiparallel to the field about to be applied. The field is raised isothermally to 2 MV/m, and $P$ reverses on the way. What is the entropy change?

## A tempting solution

At fixed field the potential is $g=f-EP$, with $dg=-s\,dT-P\,dE$. Equality of its mixed second derivatives gives the Maxwell relation

$$\left(\frac{\partial s}{\partial E}\right)_T=\left(\frac{\partial P}{\partial T}\right)_E .$$

The indirect method integrates the right-hand side over measured curves $P(E)$ and converts the result to a temperature with a heat capacity, here taken to be $c_0$:

$$\Delta s_{\rm ind}=\int_0^E\left(\frac{\partial P}{\partial T}\right)_{E'}dE',\qquad \Delta T\approx-\frac{T\,\Delta s_{\rm ind}}{c_0}.$$

The integral is easy on a smooth branch. Equilibrium requires $E=\partial f/\partial P$, so

$$E=a(T-T_c)P+bP^3,\qquad K\equiv\left(\frac{\partial E}{\partial P}\right)_T=a(T-T_c)+3bP^2 .$$

Differentiating the first equation with respect to $T$ at fixed $E$ gives $0=aP+K(\partial P/\partial T)_E$, hence $(\partial P/\partial T)_E=-aP/K$. At fixed temperature $dE=K\,dP$, and $K$ cancels:

$$\left(\frac{\partial P}{\partial T}\right)_E dE=-aP\,dP .\tag{1}$$

**Part (a).** At $T_c$, $P=(E/b)^{1/3}=0.271$ C/m² at 10 MV/m. Equation (1) gives $\Delta s=-\frac a2(E/b)^{2/3}=-3.68\times10^4$ J m⁻³ K⁻¹, and the conversion gives $\Delta T=4.91$ K.

**Part (b).** Below $T_c$ define $P_s^2=a(T_c-T)/b$. Then

$$E=bP(P^2-P_s^2),\qquad K=b(3P^2-P_s^2).$$

Here $P_s=0.1414$ C/m². The antiparallel state starts at $-P_s$ and loses stability when $K=0$, at $P=-P_s/\sqrt3$. The switching field is therefore

$$E_{sp}=b\left(-\frac{P_s}{\sqrt3}\right)\left(\frac{P_s^2}{3}-P_s^2\right)=\frac{2bP_s^3}{3\sqrt3}=0.544\ \text{MV/m}.$$

At this field $-P_s/\sqrt3$ is a double root of the cubic. It has no $P^2$ term, so its roots sum to zero and the remaining root is $+2P_s/\sqrt3$. The sample jumps there.

The integral has three parts. By (1), the old and new branches give

$$-\frac a2\left(\frac{P_s^2}{3}-P_s^2\right)=\frac{aP_s^2}{3},\qquad -\frac a2\left(P^2-\frac{4P_s^2}{3}\right).$$

The jump also contributes, because its field moves with temperature. Between curves taken at $T$ and $T+dT$ lies a strip of height $\Delta P=\sqrt3P_s$ and width $|dE_{sp}|$, contributing $-\Delta P\,dE_{sp}/dT$. From the definition of $P_s$, $dP_s/dT=-a/(2bP_s)$, so

$$\frac{dE_{sp}}{dT}=\frac{2bP_s^2}{\sqrt3}\left(-\frac{a}{2bP_s}\right)=-\frac{aP_s}{\sqrt3},$$

and the strip gives $+aP_s^2$. The sum is

$$\Delta s_{\rm ind}=-\frac a2\left(P^2-4P_s^2\right).\tag{2}$$

At 2 MV/m, $P=0.200$ C/m²: indeed $5\times10^8\times0.2\times(0.04-0.02)=2\times10^6$ V/m. With $P_s^2=0.02$ C²/m⁴, equation (2) gives $+2.0\times10^4$ J m⁻³ K⁻¹, and the conversion predicts cooling by 2.6 K.

## Locating the fault

The entropy can be read directly from the free energy:

$$s=-\left(\frac{\partial f}{\partial T}\right)_P=s_0(T)-\frac a2P^2 .\tag{3}$$

In (b), $P^2$ grows from 0.02 to 0.04 C²/m⁴, so the entropy must fall. The arithmetic leading to (2) is correct, but that integral is not the entropy change.

The relation $dg=-P\,dE$ at fixed $T$ holds while the sample follows a local minimum. At the jump, $g$ drops by an amount $W>0$ while $T$ and $E$ stay fixed. This energy is dissipated. For rising field,

$$g(E)=g(0)-\int_0^E P\,dE'-W
\quad\Longrightarrow\quad
\int_0^E P\,dE'=g(0)-g(E)-W .$$

Differentiate with respect to $T$ at fixed end fields, using $\partial g/\partial T=-s$ in each end state:

$$\Delta s_{\rm ind}=\Delta s_{\rm true}-\frac{dW}{dT}.\tag{4}$$

The error comes from the temperature dependence of the loss. Metastability alone does no harm: if the field stops below $E_{sp}$, there is no jump and (1) is correct. In that range $|P|$ shrinks, so the entropy rises and a reversible adiabatic field increase really cools the sample.

To check (4) against (2), evaluate $g$ at $E_{sp}$, omitting $f_0$, which is common to both states. In units of $bP_s^4$, with $x=P/P_s$, it is $-x^2/2+x^4/4-2x/(3\sqrt3)$:

- before the jump, $x=-1/\sqrt3$: $-\frac16+\frac1{36}+\frac29=\frac1{12}$;
- after it, $x=2/\sqrt3$: $-\frac23+\frac49-\frac49=-\frac23$.

The difference gives

$$W=\frac34bP_s^4,\qquad \frac{dW}{dT}=3bP_s^3\left(-\frac{a}{2bP_s}\right)=-\frac32aP_s^2 .$$

Equation (3) gives $\Delta s_{\rm true}=-\frac a2(P^2-P_s^2)$. Adding $\frac32aP_s^2$ reproduces (2).

Part (a) has no jump, so its entropy change is right. Its fault lies in the conversion to temperature: it evaluates $P$ at $T_c$, although the field must sustain $P$ at the higher final temperature. Equivalently, restoring the entropy by warming at fixed field requires the heat capacity at fixed field, not $c_0$.

## Correct solution of (a)

Since $c_0=T\,ds_0/dT$ is constant, $s_0=c_0\ln T+$ const. Constant total entropy, starting from $P=0$ at $T_c$, requires

$$c_0\ln\frac{T_2}{T_c}=\frac a2P^2 .\tag{5}$$

For $\Delta T\ll T_c$ the logarithm is $\Delta T/T_c$, so $\Delta T=aT_cP^2/(2c_0)$. The field must now sustain $P$ at the higher temperature:

$$E=a\,\Delta T\,P+bP^3=b(1+r)P^3,\qquad r=\frac{a^2T_c}{2bc_0}=0.133 .$$

Solving for $P$ gives the leading-order result

$$\boxed{\Delta T=\frac{aT_c}{2c_0}\left[\frac{E}{b(1+r)}\right]^{2/3}}$$

The exponent arises because the quadratic term vanishes at $T_c$: $P\propto E^{1/3}$, while the entropy depends on $P^2$. Warming opposes polarization and raises the effective quartic coefficient from $b$ to $b(1+r)$.

At 10 MV/m the prefactor is $66.7$ K m⁴/C² and the bracket to the power $2/3$ is $0.0678$ C²/m⁴, giving 4.52 K. Solving (5) with the full equation of state gives 4.54 K.

The difference is the next term of the expansion. Let $\theta=aP^2/(2c_0)$. Then $\Delta T/T_c=e^\theta-1\approx\theta+\theta^2/2$. Because $aT_c\theta=rbP^2$, the equation of state becomes

$$E=bP^3\left(1+r+\frac{r\theta}{2}\right).$$

Let $q$ be the leading value of $\Delta T/T_c$. At fixed $E$, the extra term multiplies $P^2$, and hence $\theta$, by $1-rq/[3(1+r)]$. Therefore

$$\frac{\Delta T}{T_c}\approx q\left[1-\frac{rq}{3(1+r)}+\frac q2\right]=q\left[1+\frac{(3+r)q}{6(1+r)}\right].$$

With $q=0.0113$ the correction is 0.5% of the leading result, as found. At the two lowest computed fields, 0.01 and 0.1 MV/m, the rises are 0.0452 and 0.2098 K, which give an exponent of 0.6667.

The tempting 4.91 K exceeds the leading law by the factor $(1+r)^{2/3}=1.087$. A better fixed-temperature estimate uses the heat capacity at constant field. From (3),

$$C_E=T\left(\frac{\partial s}{\partial T}\right)_E=c_0-TaP\left(\frac{\partial P}{\partial T}\right)_E=c_0+\frac{Ta^2P^2}{K}.$$

At $T_c$ and $E>0$, $K=3bP^2$, so $C_E=c_0(1+2r/3)=3.27\times10^6$ J m⁻³ K⁻¹. The estimate becomes 4.51 K. Its ratio to the leading law is $(1+r)^{2/3}/(1+2r/3)\approx1-r^2/9$, so the first-order error in $r$ has cancelled. A heat capacity measured at zero field is a different quantity again: it equals $c_0$ above $T_c$, where $P=0$, and $c_0+Ta^2/(2b)$ below it, where $P=P_s$ and $K=2bP_s^2$, which is $c_0(1+r)$ just below $T_c$.

### Away from the Curie point

Let $\tau=|T-T_c|$. The terms $a\tau P$ and $bP^3$ have equal size at $P^2=a\tau/b$, where each equals

$$E^*=\frac{(a\tau)^{3/2}}{b^{1/2}} .$$

For $\tau=10$ K this is 1.41 MV/m. Well below $E^*$ there are two cases:

- Above $T_c$, $P\approx E/(a\tau)$, so $\Delta s\approx-E^2/(2a\tau^2)$.
- Below $T_c$, on the aligned branch, $P\approx P_s+E/(2bP_s^2)$, so $\Delta s\approx-aE/(2bP_s)$.

Well above $E^*$ both approach $E^{2/3}$. At $100E^*$ the local exponents are still 0.688 above and 0.677 below $T_c$. That field is 141 MV/m here, and it serves only to show how slowly the exponent approaches $2/3$. The $2/3$ law is a mean-field result and does not include critical fluctuations. It also relies on ending $f$ at $P^4$. A term $cP^6/6$ is negligible only while $cP^2\ll b$. With $c=10^{10}$ V m⁹ C⁻⁵ and $P^2=0.068$ C²/m⁴, $cP^2=6.8\times10^8$ V m⁵ C⁻³ already exceeds $b$, so the law would not hold at 10 MV/m, and at high field $E\approx cP^5$ would drive the exponent toward $2/5$.

## Correct solution of (b)

Equation (3) gives

$$\Delta s_{\rm true}=-\frac{10^6}{2}(0.04-0.02)=-1.0\times10^4\ \text{J m}^{-3}\text{K}^{-1}.$$

The indirect result has the wrong sign and twice the magnitude. Equation (2) changes sign at $P=2P_s$, or $E=6bP_s^3=8.49$ MV/m. The sign is therefore wrong between 0.544 and 8.49 MV/m; above that range the sign is right, but the error $\frac32aP_s^2$ remains.

Deleting the jump from the data does not repair the method. The two smooth pieces add to $-\frac a2(P^2-2P_s^2)$, which is zero at this field. A valid choice is the aligned branch, which starts at $+P_s$ and has no jump. Since $s$ depends on $P^2$, it has the same entropy change, and its indirect integral gives $-1.0\times10^4$ J m⁻³ K⁻¹. A reversible adiabatic field increase on that branch warms the sample by 1.18 K, compared with 1.30 K from $-T\Delta s_{\rm true}/c_0$.

The heat released during isothermal switching follows from energy conservation. With $u=f+Ts$,

$$Q=\int E\,dP-\Delta u=\int E\,dP-\Delta f-T\Delta s_{\rm true}.$$

Integration by parts gives $\int E\,dP=EP-\int P\,dE$. Inserting the integral found above, with $g(0)=f_i$ and $g(E)=f_f-EP$ for the initial and final states, gives $\int E\,dP=\Delta f+W$. Hence

$$Q=W-T\Delta s_{\rm true}=(0.15+3.90)\times10^6=4.05\times10^6\ \text{J/m}^3 .$$

The loss is only 4% of the heat, yet $T|dW/dT|=390\times3.0\times10^4=1.17\times10^7$ J/m³ is three times $T|\Delta s_{\rm true}|$. A small hysteresis loss does not guarantee a small indirect-method error. The numbers here assume uniform reversal at the stability limit. Real samples usually reverse at lower fields, by nucleation and growth of domains, which changes $W$, $dW/dT$ and hence the size of the error.

## A first-order transition

Equation (4) did not use the quartic form of $f$. As a second case, take $b=-5\times10^8$ V m⁵ C⁻³, add $cP^6/6$ with $c=10^{10}$ V m⁹ C⁻⁵, and replace $T_c$ by $T_0=400$ K. At 408 K the zero-field state has $P=0$, and a field can induce a jump to large $P$.

For falling field, $g(0)=g(E)+\int_0^E P\,dE'-W$. The loss now enters $\int P\,dE'$ with a plus sign, so $\Delta s_{\rm ind}=\Delta s_{\rm true}+dW/dT$. Between 0 and 1 MV/m, where $\Delta s_{\rm true}=-2.13\times10^4$ J m⁻³ K⁻¹, the results in the same unit are:

| Path | $dW/dT$ | $\Delta s_{\rm ind}$ |
|---|---:|---:|
| rising | $-0.47\times10^4$ | $-1.66\times10^4$ |
| falling | $-0.66\times10^4$ | $-2.79\times10^4$ |
| equilibrium | $0$ | $-2.13\times10^4$ |

The equilibrium path also jumps, but at the field where the two minima have equal $g$. There $W=0$ at every temperature in the neighbourhood, and the indirect method is correct. A discontinuity in $P$ is therefore not itself the fault. The numerical output below gives the jump fields and the remaining values.

## Calculated quantities

```
a = 1.000e+06 V m/(C K); b = 5.000e+08 V m^5/C^3
c0 = 3.000e+06 J/(m^3 K); Tc = 400.0 K; r = 0.13333
Adiabatic rise from Tc: field, exact isentrope, leading law
  0.01 MV/m: 0.04519 K, 0.04519 K
  0.10 MV/m: 0.20980 K, 0.20974 K
  1.00 MV/m: 0.97464 K, 0.97355 K
  10.00 MV/m: 4.54240 K, 4.51881 K
Exponent from the two lowest fields = 0.66675
At Tc and 10.0 MV/m:
  P at fixed T = 0.27144 C/m^2
  isothermal entropy change = -36840.1 J/(m^3 K)
  C_E = 3.26667e+06 J/(m^3 K)
  rise by integrating Maxwell ODE = 4.54239 K
  fixed-T estimate using c0 = 4.91201 K
  fixed-T estimate using C_E = 4.51106 K
Crossover field at |T-Tc|=10 K: 1.41421 MV/m
Local entropy exponents at 0.01 and 100 crossover fields:
  above Tc: 1.9996, 0.6876
  below Tc: 0.9951, 0.6768
Switching example: T = 390.0 K, E = 2.00 MV/m
  Ps = 0.14142 C/m^2; final P = 0.20000 C/m^2
  switching field = 0.54433 MV/m
  P before, after jump = -0.08165, 0.16330 C/m^2
  loss W = 150000.0 J/m^3; dW/dT = -30000.0 J/(m^3 K)
  Entropy changes in J/(m^3 K):
    true = -10000.0; aligned indirect = -10000.0
    switched indirect = 20000.0
    jump deleted = 0.0 (rounded)
  -T ds/c0 from true ds = 1.3000 K
  -T ds/c0 from switched estimate = -2.6000 K
  exact aligned adiabatic rise = 1.1800 K
  isothermal heat released on switching = 4050000.0 J/m^3
  wrong sign ends at field = 8.48528 MV/m
First-order check: T = 408.0 K, E = 1.00 MV/m
  b = -5.000e+08 V m^5/C^3; c = 1.000e+10 V m^9/C^5
  true entropy change = -21296.8 J/(m^3 K)
  rising: jump at 0.41750 MV/m
    indirect ds = -16588.9, dW/dT = -4707.9 J/(m^3 K)
  falling: jump at 0.27146 MV/m
    indirect ds = -27891.8, dW/dT = -6594.9 J/(m^3 K)
  equilibrium: jump at 0.35117 MV/m
    indirect ds = -21296.8, dW/dT = -0.0 J/(m^3 K)
```
